# Why the hole density in Mg-doped GaN is not the Mg concentration

**The argument under review.** A GaN layer contains \(N_{\rm Mg}=3\times10^{19}\ \text{cm}^{-3}\) of magnesium. Magnesium on a gallium site has one valence electron fewer than gallium, so each atom supplies one hole, and \(p=3\times10^{19}\ \text{cm}^{-3}\). If the layer also holds \(2\times10^{18}\ \text{cm}^{-3}\) of hydrogen and \(1\times10^{18}\ \text{cm}^{-3}\) of donors, these are subtracted, which leaves \(p=2.7\times10^{19}\ \text{cm}^{-3}\).

**Assessment.** The count of missing electrons is right. The error is to assume that every missing electron is a mobile hole. The subtraction is a meaningful quantity, but it is not the hole density at room temperature. It also treats hydrogen and donors as interchangeable, which they are not. A neutrality balance separates the effects.

## Where each magnesium atom goes

Assume that all Mg sits on gallium sites and that the region is uniform and neutral. A density \(N_{\rm MgH}\) of Mg is bound to hydrogen in neutral complexes, frozen in at room temperature. The acceptors that remain are

\[
N_A=N_{\rm Mg}-N_{\rm MgH}.
\]

Each is either neutral, still holding its hole, or negatively ionized: \(N_A=N_A^0+N_A^-\). Let \(N_D\) be the density of fixed positive charge from donors, in units of the elementary charge. Electrons in the conduction band are negligible here: a gap of 3.4 eV and an electron mass of 0.2 give a density near \(10^{-36}\ \text{cm}^{-3}\) in the annealed layer treated below, at 300 K. Neutrality then reads

\[
N_A^-=p+N_D ,
\]

and inserting it in the two sums gives

\[
N_{\rm Mg}=N_{\rm MgH}+N_A^0+N_D+p .
\]

The four terms are Mg bound to hydrogen, Mg that has kept its hole, ionized Mg balancing a donor, and ionized Mg balancing a free hole. Only the last term is \(p\). The second is missing from the argument under review.

## How many acceptors are ionized

Measure energies upward from the valence-band edge. An ionized acceptor has one electron more than a neutral one, at energy cost \(E_A\), so its Gibbs weight relative to one neutral state is \(e^{-(E_A-E_F)/kT}\). The neutral acceptor has \(g\) states, and I take \(g=4\). Therefore

\[
\frac{N_A^0}{N_A^-}=g\,e^{(E_A-E_F)/kT}.
\]

For the band, let \(\varepsilon\) be the depth below the edge. When holes are dilute, the probability of a missing electron is \(e^{-(\varepsilon+E_F)/kT}\). With a parabolic band of mass \(m\),

\[
p=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}e^{-E_F/kT}\int_0^\infty\!\sqrt{\varepsilon}\,e^{-\varepsilon/kT}d\varepsilon .
\]

The integral is \(\tfrac{\sqrt\pi}{2}(kT)^{3/2}\), so

\[
p=N_v e^{-E_F/kT},\qquad N_v=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.
\]

Replacing \(e^{-E_F/kT}\) by \(p/N_v\) in the occupation ratio removes the Fermi level:

\[
\frac{N_A^0}{N_A^-}=\frac{p}{K},\qquad K=\frac{N_v}{g}e^{-E_A/kT}.
\]

Now \(N_A^-=p+N_D\) and \(N_A^0=N_A-N_D-p\), so

\[
p\,(p+N_D)=K\,(N_A-N_D-p).
\]

With \(M=N_A-N_D\) and \(b=N_D+K\), this is \(p^2+bp-KM=0\). Its positive root is \(\tfrac12(-b+\sqrt{b^2+4KM})\). Multiplying and dividing by \(b+\sqrt{b^2+4KM}\) avoids the subtraction of nearly equal numbers:

\[
p=\frac{2KM}{b+\sqrt{b^2+4KM}} .
\]

A p-type solution needs \(M>0\), that is, \(N_{\rm MgH}<N_{\rm Mg}-N_D\).

Three limits are useful, and the first shows what the argument assumed.

- For \(K\) much larger than \(N_A\), the balance forces \(p\to N_A-N_D\). This is the subtraction rule, and it gives \(p=N_{\rm Mg}\) if hydrogen and donors are also absent. For the layer below the limit is only formal: \(K\) cannot exceed \(N_v/g\approx1.2\times10^{19}\ \text{cm}^{-3}\) at 300 K, which is below \(N_A\) even for zero acceptor depth.
- For \(N_D=0\) and \(K\ll N_A\), \(p\simeq\sqrt{KN_A}\).
- For \(N_D\gg p\) and \(N_D\gg K\), \(p\simeq K(N_A-N_D)/N_D\).

## Numbers for the layer

Take \(T=300\) K, \(kT=0.02585\) eV, \(E_A=0.20\) eV and a hole mass of 1.5 electron masses. Then \(N_v=4.61\times10^{19}\ \text{cm}^{-3}\) and

\[
K=\frac{4.61\times10^{19}}{4}\,e^{-0.200/0.02585}=5.03\times10^{15}\ \text{cm}^{-3}.
\]

This is about 6000 times smaller than \(N_{\rm Mg}\), so the layer is far from full ionization. After an anneal that leaves \(N_{\rm MgH}=2\times10^{18}\ \text{cm}^{-3}\), we have \(M=2.7\times10^{19}\) and \(b=1.005\times10^{18}\ \text{cm}^{-3}\). Hence

\[
p=\frac{2.718\times10^{35}}{1.005\times10^{18}+1.246\times10^{18}}
=1.21\times10^{17}\ \text{cm}^{-3},
\]

or 0.40% of the magnesium. The ledger, in units of \(10^{19}\ \text{cm}^{-3}\), is

\[
3.000=0.200+2.688+0.100+0.012 .
\]

Most of the magnesium has simply kept its hole. At a fixed mobility of 10 cm²/Vs, the resistivity \(1/(ep\mu)\) is 5.2 ohm cm, against 0.021 ohm cm if \(p\) were \(N_{\rm Mg}\).

The ionized fraction is yet another quantity. It is \((p+N_D)/N_A=4.0\%\), whereas \(p/N_A=0.43\%\). Without the donors, and with the same hydrogen, the ionized fraction would be lower, 1.3%, although \(p\) would be higher, \(3.73\times10^{17}\ \text{cm}^{-3}\). Donors ionize acceptors by giving them electrons, and those ionized acceptors supply no free holes.

## The causes do not have fixed separate factors

Before the anneal, let \(N_{\rm MgH}=2.88\times10^{19}\ \text{cm}^{-3}\). The same formula gives these hole densities in cm⁻³:

| Bound hydrogen | No donors | With donors |
|---|---:|---:|
| none | \(3.86\times10^{17}\) | \(1.29\times10^{17}\) |
| annealed | \(3.73\times10^{17}\) | \(1.21\times10^{17}\) |
| as grown | \(7.5\times10^{16}\) | \(1.00\times10^{15}\) |

Without donors, the as-grown hydrogen lowers \(p\) by a factor of 5. With donors, it lowers \(p\) by a factor of about 130. The limits explain the difference. Without donors \(p\) follows \(\sqrt{N_A}\), and \(N_A\) falls by a factor of 25. With donors \(p\) roughly follows \(N_A-N_D\), which falls from \(2.9\times10^{19}\) to \(2\times10^{17}\ \text{cm}^{-3}\), a factor of 145. A statement that hydrogen costs a certain factor must therefore say which donor density is held fixed. The as-grown hydrogen density is an illustrative choice, and because \(N_A-N_D\) is then a small difference the factor with donors depends sharply on it: about 50 for \(N_{\rm MgH}=2.85\times10^{19}\) and about 500 for \(2.895\times10^{19}\ \text{cm}^{-3}\), while the factor without donors moves only from 4.6 to 5.5. The ledger has no such ambiguity, because it counts atoms in one given state.

## Bound hydrogen is not a donor

Suppose the \(2\times10^{18}\ \text{cm}^{-3}\) of hydrogen left after the anneal were isolated protons instead of Mg-H complexes. The acceptor density would return to \(3\times10^{19}\), and the fixed positive charge would rise to \(3\times10^{18}\ \text{cm}^{-3}\). The difference \(M=2.7\times10^{19}\ \text{cm}^{-3}\) is unchanged, so the subtraction rule sees nothing. But \(b\) rises from \(1.005\times10^{18}\) to \(3.005\times10^{18}\ \text{cm}^{-3}\), and \(p\) falls from \(1.21\times10^{17}\) to \(4.5\times10^{16}\ \text{cm}^{-3}\). At fixed \(M\) and \(K\), a larger \(b\) enlarges the denominator of the root and lowers \(p\).

Which description applies depends on binding. Let \(A\) ionized or paired Mg atoms share \(H\) hydrogens, with \(x\) pairs of binding energy \(E_b\) and \(N_s\) sites for free protons. The number of arrangements, weighted by energy, is

\[
W(x)=\binom{A}{x}\binom{N_s}{H-x}e^{xE_b/kT}.
\]

At the maximum, \(W(x+1)/W(x)\simeq1\). For large numbers and \(N_s\gg H\), this ratio is \((A-x)(H-x)e^{E_b/kT}/(xN_s)\), so

\[
\frac{[{\rm Mg}^-][{\rm H}^+]}{[{\rm MgH}]}=N_s e^{-E_b/kT}.
\]

With rough values \(E_b=0.7\) eV and \(N_s=4.4\times10^{22}\ \text{cm}^{-3}\), equilibrium at 300 K in the annealed layer would leave about \(10^{11}\ \text{cm}^{-3}\) of free protons, negligible beside \(N_D\). At 1000 K, in a closed sample with the as-grown hydrogen and all unpaired Mg taken as ionized, 47% of the hydrogen is unbound. This figure is only a rough scale: it becomes 67% or 30% for \(E_b=0.6\) or 0.8 eV, and 27% if each complex is given four orientations instead of one. Heating opens the complexes, but the hydrogen must also leave the layer, or it can bind again on cooling.

## Two measurements that need care

**Temperature slope.** The logarithm of the balance is \(\ln p+\ln(p+N_D)=\ln K+\ln(M-p)\). Differentiating at fixed \(M\) and \(N_D\),

\[
\frac{d\ln p}{d\ln K}=\left[1+\frac{p}{p+N_D}+\frac{p}{M-p}\right]^{-1}.
\]

The balance gives \(p/(M-p)=K/(p+N_D)\), so

\[
s\equiv\frac{d\ln p}{d\ln K}=\frac{p+N_D}{2p+N_D+K}.
\]

Since \(K\propto T^{3/2}e^{-E_A/kT}\) and \(d\ln T/d(-1/kT)=kT\), the slope of \(\ln p\) against \(-1/kT\) is \(s(E_A+\tfrac32kT)\). Here \(E_A+\tfrac32kT=0.239\) eV. The annealed layer has \(s=0.90\) and a slope of 0.215 eV; without donors the slope is 0.119 eV. The first lies near \(E_A=0.20\) eV because the factor \(s\) and the thermal term partly cancel at this temperature; at 425 K the slope has fallen to 0.16 eV. The second would badly mislead anyone who read it as the acceptor depth.

**Depletion charge.** In the neutral layer \(E_F=kT\ln(N_v/p)=0.154\) eV. Where the bands are bent down by 0.5 eV, the local value is 0.654 eV, and the occupation formula leaves about one acceptor in \(10^7\) neutral. The holes are gone too, so the fixed negative charge is \(N_A-N_D=2.7\times10^{19}\ \text{cm}^{-3}\). This is where the subtraction belongs: in a fully depleted region, once the acceptors have had time to reach equilibrium. The bending must be strong. The same occupation formulas give a space charge of 19% of \(N_A-N_D\) at 0.05 eV of bending, 65% at 0.1 eV and 90% at 0.14 eV. At this doping, Poisson's equation with a relative permittivity of 9.5 puts the field near 0.8 MV/cm at 0.14 eV and near 2 MV/cm at 0.5 eV, not far below the breakdown field of about 3 MV/cm. The depleted layer is then only a few nanometres thick, comparable to the 3.3 nm spacing of the acceptors, so a uniform charge density is a rough description.

## How far the numbers can be trusted

The parameters are rough typical values for Mg-doped GaN, in which hole densities of order \(10^{17}\) to \(10^{18}\ \text{cm}^{-3}\) are usual at Mg densities of a few \(10^{19}\ \text{cm}^{-3}\). The result lies at the low end. One assumption open to doubt is a fixed acceptor depth. If 0.20 eV is the depth at low doping, interaction with nearby charges can reduce it in the doped layer. For randomly placed ions of density \(N\), the nearest lies at distance \(r\) with probability density \(4\pi r^2N e^{-4\pi Nr^3/3}\). Substituting \(t=4\pi Nr^3/3\) gives

\[
\left\langle \frac1r\right\rangle=\left(\frac{4\pi N}{3}\right)^{1/3}\!\int_0^\infty t^{-1/3}e^{-t}dt=\Gamma\!\left(\tfrac23\right)\left(\frac{4\pi N}{3}\right)^{1/3}.
\]

As a rough scale for the lowering I take \(e^2\langle1/r\rangle/(4\pi\epsilon_0\epsilon_r)\), with \(\epsilon_r=9.5\) and \(N=p+N_D\), the density of ionized acceptors. Solving this numerically together with the balance gives 0.037 eV and \(p=4.0\times10^{17}\ \text{cm}^{-3}\), a factor of 3.3 higher. The prefactor of this estimate is not derived, and \(p\) is sensitive to it, so the factor is only indicative. If 0.20 eV already describes the doped layer, this correction must not be added again.

Other inputs matter as well. Changed one at a time, \(g=2\) gives \(2.2\times10^{17}\), hole masses from 1.0 to 2.0 give \(0.7\) to \(1.8\times10^{17}\), and depths from 0.22 to 0.18 eV give \(0.6\) to \(2.4\times10^{17}\ \text{cm}^{-3}\). At 425 K, with the depth and all fixed densities unchanged, \(p\) rises to \(1.0\times10^{18}\ \text{cm}^{-3}\). Fermi statistics change the 300 K value by less than 0.1%. Heavily doped layers may also contain Mg off gallium sites or donors created along with the Mg; the first adds a class to the ledger, and also raises \(N_D\) if that Mg acts as a donor, while the second makes \(N_D\) depend on \(N_{\rm Mg}\).

**Recommendation.** The claim \(p=N_{\rm Mg}\) should be withdrawn, and \(2.7\times10^{19}\ \text{cm}^{-3}\) should be relabelled as the charge density of a fully depleted region. For the neutral annealed layer with the stated hydrogen and donor densities, the inputs tried above, changed one at a time, give hole densities from about \(6\times10^{16}\) to \(4\times10^{17}\ \text{cm}^{-3}\) at 300 K. This range is not an error bound. The acceptor depth is a large uncertainty, and so is the donor density unless it has been measured.

Numerical values quoted here were computed with a short program.
